# The Entropy Density Required by Cattaneo Heat Conduction: test program

```python
"""
Result under test: for Cattaneo conduction, tau*dq/dt + q = -k*grad(T),
nonnegative entropy production requires, to second order in heat flux q,
    s(u,q) = s0(u) - alpha*q^2/2,   alpha = tau/(k*T^2),
where u is energy density, T(u) equilibrium temperature, s0'(u) = 1/T.
At finite q in two or more dimensions the unmodified law permits a local
entropy only when alpha is constant. A corrected law is tested as well.
J denotes entropy flux, and production means ds/dt + div(J).
The example uses rough typical parameters for in-plane heat flow in WSe2.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy.constants import Boltzmann as kB, elementary_charge as e_charge
from scipy.integrate import solve_ivp


# Search for entropy and entropy flux without assuming the derived answer.
# Here T=u and heat capacity=1; ratio means tau/k.
u = sp.symbols("u", positive=True)


def find_entropy(dimension, ratio, highest_q_order):
    q = sp.symbols("q1:%d" % (dimension + 1))
    unknowns = []

    def polynomial(lowest_q_power):
        total = sp.Integer(0)
        for powers in product(range(4), repeat=dimension + 1):
            if sum(powers) <= 3 and sum(powers[1:]) >= lowest_q_power:
                coefficient = sp.Symbol("c%d" % len(unknowns))
                unknowns.append(coefficient)
                term = coefficient
                for variable, power in zip((u,) + tuple(q), powers):
                    term *= variable**power
                total += term
        return total

    correction = polynomial(2)
    entropy = sp.log(u) + correction
    flux = [component / u + polynomial(0) for component in q]
    conditions = []
    for i in range(dimension):
        equations = [ratio * sp.diff(flux[i], u) - sp.diff(entropy, q[i])]
        for j in range(dimension):
            equations.append(sp.diff(flux[i], q[j])
                             - (sp.diff(entropy, u) if i == j else 0))
        for equation in equations:
            for powers, coefficient in sp.Poly(
                    sp.expand(equation), u, *q).terms():
                if sum(powers[1:]) <= highest_q_order:
                    conditions.append(coefficient)
    solutions = sp.linsolve(conditions, unknowns)
    if solutions == sp.S.EmptySet:
        return None, q
    values = next(iter(solutions))
    answer = correction.subs(dict(zip(unknowns, values)))
    return sp.expand(answer), q


constant_answer, q = find_entropy(2, 3 * u**2, 20)
assert constant_answer is not None
assert sp.expand(constant_answer + 3 * (q[0]**2 + q[1]**2) / 2) == 0
variable_answer, q = find_entropy(2, 3 * u**3, 20)
assert variable_answer is None
line_answer, q = find_entropy(1, 3 * u**3, 20)
assert line_answer is not None
assert sp.expand(line_answer + 3 * u * q[0]**2 / 2) == 0
leading_answer, q = find_entropy(2, 3 * u**3, 1)
assert leading_answer is not None
for i, j in product(range(2), repeat=2):
    curvature = sp.diff(leading_answer, q[i], q[j]).subs(
        {q[0]: 0, q[1]: 0})
    expected = -3 * u if i == j else 0
    assert sp.expand(curvature - expected) == 0


# Chain-rule balance for a medium with temperature-dependent coefficients.
q = sp.symbols("qx qy", real=True)
grad_u = sp.symbols("ux uy", real=True)
grad_q = sp.Matrix(2, 2, sp.symbols("qxx qyx qxy qyy", real=True))
divergence = grad_q[0, 0] + grad_q[1, 1]
temperature = u**sp.Rational(1, 4)
conductivity = 2 * temperature**3
lifetime = 3 / temperature
alpha = lifetime / (conductivity * temperature**2)
q_squared = q[0]**2 + q[1]**2
entropy = sp.Rational(4, 3) * u**sp.Rational(3, 4) - alpha * q_squared / 2


def space_derivative(expression, direction):
    return (sp.diff(expression, u) * grad_u[direction]
            + sum(sp.diff(expression, q[i]) * grad_q[direction, i]
                  for i in range(2)))


def entropy_production(flux, q_rate):
    return (-sp.diff(entropy, u) * divergence
            + sum(sp.diff(entropy, q[i]) * q_rate[i] for i in range(2))
            + sum(space_derivative(flux[i], i) for i in range(2)))


cattaneo_rate = [-(q[i] + conductivity * space_derivative(temperature, i))
                 / lifetime for i in range(2)]
plain_production = entropy_production(
    [component / temperature for component in q], cattaneo_rate)
positive_part = q_squared / (conductivity * temperature**2)
residual = sp.diff(alpha, u) * q_squared * divergence / 2
assert sp.simplify(sp.expand(
    plain_production - positive_part - residual)) == 0

inverse_theta = sp.diff(entropy, u)
corrected_rate = [(space_derivative(inverse_theta, i)
                   - q[i] / (conductivity * temperature**2)) / alpha
                  for i in range(2)]
corrected_production = entropy_production(
    [component * inverse_theta for component in q], corrected_rate)
assert sp.simplify(sp.expand(corrected_production - positive_part)) == 0


# Time evolution on a ring, with c=k=tau=1 and length 2*pi.
number = 32
x = 2 * np.pi * np.arange(number) / number
wave_numbers = np.fft.fftfreq(number, 1 / number)


def derivative(values):
    return np.fft.ifft(1j * wave_numbers * np.fft.fft(values)).real


def rates(state):
    return np.array([-derivative(state[1]),
                     -state[1] - derivative(state[0])])


def advance(state, step):
    a = rates(state)
    b = rates(state + step * a / 2)
    c = rates(state + step * b / 2)
    d = rates(state + step * c)
    return state + step * (a + 2 * b + 2 * c + d) / 6


state = np.array([1 + 0.1 * np.cos(x), np.zeros(number)])
equilibrium_history = []
extended_history = []
for step_index in range(601):
    local_entropy = np.log(state[0])
    equilibrium_history.append(np.mean(local_entropy))
    extended_history.append(np.mean(
        local_entropy - state[1]**2 / (2 * state[0]**2)))
    state = advance(state, 0.01)
equilibrium_history = np.array(equilibrium_history)
extended_history = np.array(extended_history)
largest_fall = np.max(np.maximum.accumulate(equilibrium_history)
                      - equilibrium_history)
assert largest_fall > 1e-6
assert np.min(np.diff(extended_history)) > -1e-12

# A strongly diverging flux exposes failure of the unmodified law.
state = np.array([np.ones(number), 0.1 + 1.5 * np.sin(x)])
step = 1e-4
before, after = advance(state, -step), advance(state, step)


def quadratic_entropy(fields):
    return np.log(fields[0]) - fields[1]**2 / (2 * fields[0]**2)


measured_production = ((quadratic_entropy(after)
                        - quadratic_entropy(before)) / (2 * step)
                       + derivative(state[1] / state[0]))[0]
predicted_production = (state[1]**2 / state[0]**2
                        * (1 - derivative(state[1]) / state[0]))[0]
assert measured_production < 0
assert abs(measured_production - predicted_production) < 1e-6


# Direct Bose entropy of opposite-moving phonon modes; kB=hbar=T=1.
def bose_entropy(occupation):
    return np.sum((1 + occupation) * np.log1p(occupation)
                  - occupation * np.log(occupation))


def phonon_test(mode_lifetimes):
    frequencies = np.linspace(0.5, 3.0, 40)
    speeds = 1.2 - 0.3 * frequencies
    omega = np.tile(frequencies, 2)
    velocity = np.r_[speeds, -speeds]
    tau_modes = np.tile(mode_lifetimes, 2)
    occupation = 1 / np.expm1(omega)
    thermal_slope = omega * occupation * (occupation + 1)
    gradient = -1e-4
    shifted = occupation - tau_modes * velocity * gradient * thermal_slope
    flux = np.sum(omega * velocity * shifted)
    deficit = bose_entropy(occupation) - bose_entropy(shifted)
    drive = 1e-4
    response = np.sum(omega * velocity**2 * tau_modes * thermal_slope
                      / (1 - 1j * drive * tau_modes))
    delay = response.imag / (drive * response.real)
    formula = delay * flux**2 / (2 * (-flux / gradient))
    assert abs(np.sum(omega * (shifted - occupation))) < 1e-12
    assert abs(deficit / formula - 1) < 1e-4
    return delay, deficit / formula


mode_frequencies = np.linspace(0.5, 3.0, 40)
gray_delay, gray_ratio = phonon_test(np.full(40, 2.0))
spectral_lifetimes = 2 / mode_frequencies**2
spectral_delay, spectral_ratio = phonon_test(spectral_lifetimes)
assert abs(gray_delay - 2) < 1e-6
assert abs(spectral_delay / np.mean(spectral_lifetimes) - 1) > 0.1


# Rough room-temperature example, SI units inside the calculation.
T = 300.0
k = 40.0
tau = 30e-12
flux = 2e9
length = 500e-9
lattice_a, lattice_c = 0.328e-9, 1.30e-9
cell_volume = np.sqrt(3) / 2 * lattice_a**2 * lattice_c
heat_capacity = 18 * kB / cell_volume
alpha_value = tau / (k * T**2)
deficit = alpha_value * flux**2 / 2
gradient = flux / k
temperature_drop = gradient * length
equivalent_cooling = T * deficit / heat_capacity
wave_speed = np.sqrt(k / (heat_capacity * tau))
steady_production = flux**2 / (k * T**2)

# After reversal, k*grad(T)=flux/2 while q initially remains positive.
# Variables are flux fraction and two production integrals in scaled units.


def reversal_rates(time, values):
    fraction = values[0]
    return [-fraction - 0.5, -0.5 * fraction, fraction**2]


def flux_stops(time, values):
    return values[0]


flux_stops.terminal = True
flux_stops.direction = -1
reversal = solve_ivp(reversal_rates, (0, 5), [1, 0, 0],
                     events=flux_stops, rtol=1e-10, atol=1e-12)
assert len(reversal.t_events[0]) == 1
stop_time = reversal.t_events[0][0] * tau
_, equilibrium_integral, true_integral = reversal.y_events[0][0]
scale = flux**2 * tau / (k * T**2)
equilibrium_integral *= scale
true_integral *= scale
assert equilibrium_integral < 0 < true_integral
assert abs(true_integral - equilibrium_integral - deficit) < 1e-7 * deficit
free_decay = solve_ivp(lambda t, y: [-y[0], y[0]**2], (0, 20), [1, 0],
                       rtol=1e-10, atol=1e-12)
free_production = scale * free_decay.y[1, -1]
assert abs(free_production / deficit - 1) < 1e-7

# Neglected effects. One third of heat capacity is assigned to carriers.
carrier_capacity = heat_capacity / 3
free_path = np.sqrt(k * tau / carrier_capacity)
nonlocal_size = (free_path / length)**2
amplitude_size = (gradient * free_path / T)**2
property_change = 2 * temperature_drop / T
heating_rate = flux / (heat_capacity * length)
residual_size = tau * heating_rate / T
top_phonon_eV = 0.038
phonon_ratio = top_phonon_eV * e_charge / (kB * T)
quantum_factor = (phonon_ratio / (2 * np.sinh(phonon_ratio / 2)))**2
carrier_density = 1e24
mobility = 100e-4
electronic_k = (2 * (kB / e_charge)**2 * T
                * carrier_density * e_charge * mobility)
cross_plane_k = 2.0
anisotropy = k / cross_plane_k

print("TESTS IN SCALED UNITS")
print(f"Ring: largest fall of equilibrium entropy = {largest_fall:.3e}")
print(f"Ring: net rise of extended entropy = "
      f"{extended_history[-1] - extended_history[0]:.3e}")
print(f"Strong divergence: production = {measured_production:.5f}")
print(f"Equal lifetimes: deficit/formula = {gray_ratio:.6f}")
print(f"Unequal lifetimes: deficit/formula = {spectral_ratio:.6f}")
print(f"Unequal lifetimes: flux delay = {spectral_delay:.4f}")
print(f"Unequal lifetimes: plain mean = {np.mean(spectral_lifetimes):.4f}")
print("WSe2 EXAMPLE, ROUGH INPUTS")
print(f"Temperature = {T:.0f} K")
print(f"In-plane conductivity = {k:.0f} W/(m K)")
print(f"Relaxation time = {tau * 1e12:.0f} ps")
print(f"Heat flux = {flux / 1e10:.2f} MW/cm2")
print(f"Length of flux variation = {length * 1e9:.0f} nm")
print(f"Lattice constant a = {lattice_a * 1e9:.3f} nm")
print(f"Lattice constant c = {lattice_c * 1e9:.2f} nm")
print("WSe2 EXAMPLE, RESULTS")
print(f"Classical heat capacity = {heat_capacity / 1e6:.3f} J/(cm3 K)")
print(f"Steady temperature gradient = {gradient / 1e9:.3f} K/nm")
print(f"Temperature drop over length = {temperature_drop:.1f} K")
print(f"Entropy coefficient alpha = {alpha_value:.3e} m s/(W K)")
print(f"Entropy deficit = {deficit:.3f} J/(m3 K)")
print(f"Entropy deficit = {deficit / kB * 1e-27:.3e} kB/nm3")
print(f"Equivalent cooling = {equivalent_cooling * 1e3:.3f} mK")
print(f"Cattaneo wave speed = {wave_speed:.0f} m/s")
print(f"Steady entropy production = {steady_production:.3e} W/(m3 K)")
print(f"After reversal: equilibrium production = "
      f"{-steady_production / 2:.3e} W/(m3 K)")
print(f"After reversal: flux stops at = {stop_time * 1e12:.2f} ps")
print(f"Until stop: equilibrium integral = "
      f"{equilibrium_integral:.3f} J/(m3 K)")
print(f"Until stop: true production = {true_integral:.3f} J/(m3 K)")
print(f"Free decay: total production = {free_production:.3f} J/(m3 K)")
print("SIZES OF NEGLECTED EFFECTS")
print(f"Estimated x-projected free path = {free_path * 1e9:.1f} nm")
print(f"Nonlocal correction scale = {nonlocal_size * 100:.3f} percent")
print(f"Finite-amplitude scale = {amplitude_size * 100:.4f} percent")
print(f"Linearized alpha change over length = {property_change * 100:.1f} percent")
print(f"Heating rate from flux variation = {heating_rate:.3e} K/s")
print(f"Variable-alpha production scale = {residual_size * 100:.4f} percent")
print(f"Cooling rate for sign failure = {T / tau:.2e} K/s")
print(f"Rough top phonon energy = {top_phonon_eV * 1e3:.0f} meV")
print(f"Top-mode heat-capacity factor = {quantum_factor:.3f}")
print(f"Assumed electron density = {carrier_density / 1e6:.1e} cm^-3")
print(f"Assumed electron mobility = {mobility * 1e4:.0f} cm2/Vs")
print(f"Electronic conductivity = {electronic_k:.4f} W/(m K)")
print(f"Electronic share of k = {electronic_k / k * 100:.4f} percent")
print(f"Rough cross-plane conductivity = {cross_plane_k:.1f} W/(m K)")
print(f"Cross/in-plane deficit at equal q,tau = {anisotropy:.1f}")
print("checks complete")
```

Output:

```
TESTS IN SCALED UNITS
Ring: largest fall of equilibrium entropy = 6.646e-05
Ring: net rise of extended entropy = 2.503e-03
Strong divergence: production = -0.00500
Equal lifetimes: deficit/formula = 1.000000
Unequal lifetimes: deficit/formula = 1.000000
Unequal lifetimes: flux delay = 4.4322
Unequal lifetimes: plain mean = 1.4070
WSe2 EXAMPLE, ROUGH INPUTS
Temperature = 300 K
In-plane conductivity = 40 W/(m K)
Relaxation time = 30 ps
Heat flux = 0.20 MW/cm2
Length of flux variation = 500 nm
Lattice constant a = 0.328 nm
Lattice constant c = 1.30 nm
WSe2 EXAMPLE, RESULTS
Classical heat capacity = 2.052 J/(cm3 K)
Steady temperature gradient = 0.050 K/nm
Temperature drop over length = 25.0 K
Entropy coefficient alpha = 8.333e-18 m s/(W K)
Entropy deficit = 16.667 J/(m3 K)
Entropy deficit = 1.207e-03 kB/nm3
Equivalent cooling = 2.437 mK
Cattaneo wave speed = 806 m/s
Steady entropy production = 1.111e+12 W/(m3 K)
After reversal: equilibrium production = -5.556e+11 W/(m3 K)
After reversal: flux stops at = 32.96 ps
Until stop: equilibrium integral = -7.512 J/(m3 K)
Until stop: true production = 9.155 J/(m3 K)
Free decay: total production = 16.667 J/(m3 K)
SIZES OF NEGLECTED EFFECTS
Estimated x-projected free path = 41.9 nm
Nonlocal correction scale = 0.702 percent
Finite-amplitude scale = 0.0049 percent
Linearized alpha change over length = 16.7 percent
Heating rate from flux variation = 1.950e+09 K/s
Variable-alpha production scale = 0.0195 percent
Cooling rate for sign failure = 1.00e+13 K/s
Rough top phonon energy = 38 meV
Top-mode heat-capacity factor = 0.838
Assumed electron density = 1.0e+18 cm^-3
Assumed electron mobility = 100 cm2/Vs
Electronic conductivity = 0.0071 W/(m K)
Electronic share of k = 0.0178 percent
Rough cross-plane conductivity = 2.0 W/(m K)
Cross/in-plane deficit at equal q,tau = 20.0
checks complete
```
